# Determinants of pure symmetry and the variational basis of Delta-SCF: test program

```python
"""Result under test: a determinant of pure spin and spatial symmetry has an
energy no lower than the lowest full-CI state of the same symmetry and basis.
E_det: determinant energy; E_FCI: lowest full-CI energy in the symmetry sector;
S2: expectation value of total spin squared (hbar = 1); w: weight of a sigma
orbital mixed into the open pi orbital. Total energies are in hartree.
BH lies on the z axis; A1 and B1 are C2v labels (B1: one component of Pi).
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants
from pyscf import gto, scf, fci, ao2mo, symm
from pyscf.fci import cistring

EV = physical_constants["Hartree energy in eV"][0]
BOND_BH = 1.23
BOND_H2 = 0.75


def determinant_energy(mol, c_alpha, c_beta):
    """Energy of one determinant from its occupied orbitals."""
    dm = np.array([c_alpha @ c_alpha.T, c_beta @ c_beta.T])
    h = scf.hf.get_hcore(mol)
    vj, vk = scf.hf.get_jk(mol, dm)
    total = dm[0] + dm[1]
    one = np.sum(h * total)
    two = 0.5 * (np.sum((vj[0] + vj[1]) * total) - np.sum(vk * dm))
    return one + two + mol.energy_nuc()


def mo_integrals(mol, c):
    return c.T @ scf.hf.get_hcore(mol) @ c, ao2mo.kernel(mol, c)


def dense_hamiltonian(mol, c, nelec):
    """Full CI matrix, with no use of spatial symmetry or total spin."""
    n = c.shape[1]
    h1, eri = mo_integrals(mol, c)
    h2 = fci.direct_spin1.absorb_h1e(h1, eri, n, nelec, 0.5)
    na = cistring.num_strings(n, nelec[0])
    nb = cistring.num_strings(n, nelec[1])
    matrix = np.zeros((na * nb, na * nb))
    for k in range(na * nb):
        unit = np.zeros(na * nb)
        unit[k] = 1.0
        column = fci.direct_spin1.contract_2e(
            h2, unit.reshape(na, nb), n, nelec)
        matrix[:, k] = np.asarray(column).ravel()
    return matrix + mol.energy_nuc() * np.eye(na * nb)


def reflection_values(mol, c, nelec):
    """Overlap of a determinant with its images under x -> -x and y -> -y."""
    s = mol.intor("int1e_ovlp")
    values = []
    for axis in ("px", "py"):
        r = np.diag([-1.0 if axis in label else 1.0
                     for label in mol.ao_labels()])
        m = c.T @ s @ r @ c
        a, b = nelec
        values.append(np.linalg.det(m[:a, :a]) * np.linalg.det(m[:b, :b]))
    return np.array(values)


def solve_state(basis, charge, spin, occupation):
    """Symmetry-constrained ROHF and the lowest full-CI state of its sector."""
    mol = gto.M(atom=[["B", (0, 0, 0)], ["H", (0, 0, BOND_BH)]],
                basis=basis, charge=charge, spin=spin,
                symmetry="C2v", verbose=0)
    mf = scf.ROHF(mol)
    mf.irrep_nelec = occupation
    mf.conv_tol = 1e-11
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    order = np.argsort(-np.asarray(mf.mo_occ), kind="stable")
    c = np.array(mf.mo_coeff)[:, order]
    labels = np.array(symm.label_orb_symm(
        mol, mol.irrep_id, mol.symm_orb, c), dtype=int)
    n, nelec = c.shape[1], mol.nelec
    sector = 0
    for label in labels[nelec[1]:nelec[0]]:
        sector ^= int(label)
    h1, eri = mo_integrals(mol, c)
    solver = fci.direct_spin1_symm.FCISolver(mol)
    solver.conv_tol = 1e-11
    solver.max_cycle = 200
    e_fci, vector = solver.kernel(h1, eri, n, nelec, orbsym=labels,
                                  wfnsym=sector, ecore=mol.energy_nuc())
    assert np.all(solver.converged)
    vector = np.asarray(vector)
    single = np.zeros_like(vector)
    single[0, 0] = 1.0
    return dict(mol=mol, mf=mf, c=c, labels=labels, nelec=nelec,
                e_det=determinant_energy(mol, c[:, :nelec[0]],
                                         c[:, :nelec[1]]),
                e_fci=float(e_fci),
                s2_det=fci.spin_op.spin_square0(single, n, nelec)[0],
                s2_fci=fci.spin_op.spin_square0(vector, n, nelec)[0],
                reflections=reflection_values(mol, c, nelec))


specifications = {
    "BH singlet A1": (0, 0, {"A1": (3, 3)}),
    "BH triplet B1": (0, 2, {"A1": (3, 2), "B1": (1, 0)}),
    "BH+ doublet A1": (1, 1, {"A1": (3, 2)}),
    "BH+ doublet B1": (1, 1, {"A1": (2, 2), "B1": (1, 0)}),
}
states = {name: solve_state("6-31g", *spec)
          for name, spec in specifications.items()}

print(f"BH bond length: {BOND_BH:.2f} angstrom; basis 6-31G")
for name, st in states.items():
    spin = specifications[name][1] / 2
    assert abs(st["e_det"] - st["mf"].e_tot) < 1e-7
    assert abs(st["s2_det"] - spin * (spin + 1)) < 1e-9
    assert abs(st["s2_fci"] - spin * (spin + 1)) < 1e-4
    expected = [-1, 1] if name.endswith("B1") else [1, 1]
    assert np.allclose(np.sort(st["reflections"]), expected, atol=1e-7)
    assert st["e_det"] > st["e_fci"]
    print(f"{name}: E_det = {st['e_det']:.6f} hartree")
    print(f"  E_FCI = {st['e_fci']:.6f} hartree")
    print(f"  E_det - E_FCI = {st['e_det'] - st['e_fci']:.6f} hartree")
    print(f"  S2 of determinant = {st['s2_det']:.4f}, "
          f"of FCI state = {st['s2_fci']:.4f}")

# Energy differences: each end is bounded, the difference is not.
ground = states["BH singlet A1"]
errors = []
for name in list(states)[1:]:
    st = states[name]
    d_scf = (st["e_det"] - ground["e_det"]) * EV
    d_fci = (st["e_fci"] - ground["e_fci"]) * EV
    errors.append(d_scf - d_fci)
    print(f"BH singlet A1 -> {name}: Delta-SCF = {d_scf:.3f} eV")
    print(f"  full CI = {d_fci:.3f} eV, error = {errors[-1]:.3f} eV")
assert min(errors) < 0

# Any determinant in the sector obeys the bound, not only the SCF one.
ion = states["BH+ doublet B1"]
mol, c, labels = ion["mol"], ion["c"], ion["labels"]
na, nb = ion["nelec"]
rng = np.random.default_rng(7)
same_symmetry = labels[:, None] == labels[None, :]
sampled = []
for _ in range(40):
    a = rng.normal(scale=0.15, size=same_symmetry.shape)
    rotated = c @ expm((a - a.T) * same_symmetry)
    sampled.append(determinant_energy(mol, rotated[:, :na],
                                      rotated[:, :nb]))
assert min(sampled) > ion["e_fci"]
print(f"Random B1 ion determinants: {len(sampled)}, "
      f"lowest E = {min(sampled):.6f} hartree")

# Mix the open pi orbital with the best sigma orbital outside the core.
core = c[:, :nb]
core_density = 2 * core @ core.T
vj, vk = scf.hf.get_jk(mol, core_density)
core_fock = c.T @ (scf.hf.get_hcore(mol) + vj - 0.5 * vk) @ c
sigma_index = np.array([i for i in range(nb, c.shape[1]) if labels[i] == 0])
_, vectors = np.linalg.eigh(core_fock[np.ix_(sigma_index, sigma_index)])
sigma = c[:, sigma_index] @ vectors[:, 0]
pi = c[:, nb]


def mixed_energy(w):
    orbital = np.sqrt(1 - w) * pi + np.sqrt(w) * sigma
    return determinant_energy(mol, np.column_stack([core, orbital]), core)


e_pi, e_sigma = mixed_energy(0.0), mixed_energy(1.0)
for w in (0.05, 0.4, 0.9):
    assert abs(mixed_energy(w) - (1 - w) * e_pi - w * e_sigma) < 1e-8
assert mixed_energy(0.05) < e_pi
assert mixed_energy(0.9) < ion["e_fci"]
print("B1 ion core with a mixed open orbital:")
for w in (0.0, 0.05, 0.9, 1.0):
    print(f"  sigma weight {w:.2f}: E = {mixed_energy(w):.6f} hartree")

# Unrestricted triplet: impure total spin, but fixed M = 1 and B1 symmetry.
triplet = states["BH triplet B1"]
uhf = scf.UHF(triplet["mol"])
uhf.irrep_nelec = specifications["BH triplet B1"][2]
uhf.conv_tol = 1e-11
uhf.kernel(dm0=np.array(triplet["mf"].make_rdm1()))
assert uhf.converged
s2_uhf = uhf.spin_square()[0]
assert s2_uhf > 2 + 1e-6
assert triplet["e_fci"] < uhf.e_tot <= triplet["e_det"] + 1e-8
print(f"UHF triplet: E = {uhf.e_tot:.6f} hartree, S2 = {s2_uhf:.5f}")

# Complete spectrum for the B1 ion in a minimal basis.
small = solve_state("sto-3g", *specifications["BH+ doublet B1"])
matrix = dense_hamiltonian(small["mol"], small["c"], small["nelec"])
levels, eigenvectors = np.linalg.eigh(matrix)
weights = eigenvectors[0] ** 2
lower = levels < small["e_fci"] - 1e-6
first_seen = levels[np.where(weights > 1e-10)[0][0]]
assert lower.sum() >= 1 and weights[lower].sum() < 1e-12
assert abs(first_seen - small["e_fci"]) < 1e-7
assert abs(matrix[0, 0] - small["e_det"]) < 1e-8
print(f"STO-3G B1 ion: {len(levels)} CI states, "
      f"{lower.sum()} below the lowest B1 doublet")
print(f"  determinant weight on those lower states = "
      f"{weights[lower].sum():.1e}")
print(f"  lowest CI state of all = {levels[0]:.6f} hartree")
print(f"  lowest B1 state = {first_seen:.6f} hartree")
print(f"  B1 determinant = {small['e_det']:.6f} hartree")

# Open-shell singlet counterexample: one alpha and one beta open electron.
h2 = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, BOND_H2)]],
           basis="sto-3g", verbose=0)
h2_mf = scf.RHF(h2).run(conv_tol=1e-12)
ch2 = np.array(h2_mf.mo_coeff)
levels2, vectors2 = np.linalg.eigh(dense_hamiltonian(h2, ch2, (1, 1)))
mixed_weights = vectors2[1] ** 2
seen = np.where(mixed_weights > 1e-8)[0]
assert len(seen) == 2 and np.allclose(mixed_weights[seen], 0.5, atol=1e-8)
e_triplet, e_singlet = levels2[seen]
e_mixed = determinant_energy(h2, ch2[:, :1], ch2[:, 1:2])
e_high_spin = determinant_energy(h2, ch2[:, :2], ch2[:, :0])
s2_mixed = fci.spin_op.spin_square0(
    np.array([[0.0, 1.0], [0.0, 0.0]]), 2, (1, 1))[0]
assert abs(e_triplet - e_high_spin) < 1e-8
assert abs(e_mixed - 0.5 * (e_triplet + e_singlet)) < 1e-8
assert e_triplet < e_mixed < e_singlet
assert abs(s2_mixed - 1) < 1e-10
print(f"H2 bond length: {BOND_H2:.2f} angstrom; basis STO-3G")
print(f"  triplet E = {e_triplet:.6f} hartree")
print(f"  mixed determinant E = {e_mixed:.6f} hartree, S2 = {s2_mixed:.4f}")
print(f"  open-shell singlet E = {e_singlet:.6f} hartree")
print("tests ok")
```

Running it gives:

```
BH bond length: 1.23 angstrom; basis 6-31G
BH singlet A1: E_det = -25.108973 hartree
  E_FCI = -25.172602 hartree
  E_det - E_FCI = 0.063628 hartree
  S2 of determinant = 0.0000, of FCI state = 0.0000
BH triplet B1: E_det = -25.099896 hartree
  E_FCI = -25.135240 hartree
  E_det - E_FCI = 0.035344 hartree
  S2 of determinant = 2.0000, of FCI state = 2.0000
BH+ doublet A1: E_det = -24.806892 hartree
  E_FCI = -24.843552 hartree
  E_det - E_FCI = 0.036661 hartree
  S2 of determinant = 0.7500, of FCI state = 0.7500
BH+ doublet B1: E_det = -24.672357 hartree
  E_FCI = -24.716808 hartree
  E_det - E_FCI = 0.044451 hartree
  S2 of determinant = 0.7500, of FCI state = 0.7500
BH singlet A1 -> BH triplet B1: Delta-SCF = 0.247 eV
  full CI = 1.017 eV, error = -0.770 eV
BH singlet A1 -> BH+ doublet A1: Delta-SCF = 8.220 eV
  full CI = 8.954 eV, error = -0.734 eV
BH singlet A1 -> BH+ doublet B1: Delta-SCF = 11.881 eV
  full CI = 12.403 eV, error = -0.522 eV
Random B1 ion determinants: 40, lowest E = -24.021365 hartree
B1 ion core with a mixed open orbital:
  sigma weight 0.00: E = -24.672357 hartree
  sigma weight 0.05: E = -24.678867 hartree
  sigma weight 0.90: E = -24.789545 hartree
  sigma weight 1.00: E = -24.802566 hartree
UHF triplet: E = -25.100129 hartree, S2 = 2.00057
STO-3G B1 ion: 300 CI states, 1 below the lowest B1 doublet
  determinant weight on those lower states = 3.6e-31
  lowest CI state of all = -24.553066 hartree
  lowest B1 state = -24.417495 hartree
  B1 determinant = -24.378597 hartree
H2 bond length: 0.75 angstrom; basis STO-3G
  triplet E = -0.542782 hartree
  mixed determinant E = -0.361011 hartree, S2 = 1.0000
  open-shell singlet E = -0.179239 hartree
tests ok
```
